# Peierls Stress from a Row Sum, and Its Loss under Integration

## A stress that depends on where the misfit is sampled

A model screw dislocation with atomic rows 3.464 Å apart stays pinned up to a shear stress of $8.22\times10^{-3}$ eV/Å³, or 1.32 GPa. If the misfit energy is sampled twice per row spacing, with nothing else changed, the limit falls to $1.18\times10^{-5}$ eV/Å³. With four samples it is below $4\times10^{-12}$ eV/Å³. If the slip is instead interpolated by straight segments between rows, even an accurate misfit integral leaves 18% of that model's pinning. The loss of pinning under finer sampling follows from translation symmetry, and the pinning left by straight segments comes from a numerical representation that breaks it.

## The energy

Two elastic half-crystals meet at the plane $y=0$. The line and all displacements $w$ point along $z$. The slip $\delta(x)=w(x,0^+)-w(x,0^-)$ falls from $b$ on the left to $0$ on the right, so a positive stress $\tau$, which favours slip, drives the line towards $+x$. The line is straight, the temperature is zero, and energies are per unit length of line. The algebra has the same form in atomic units; the numbers use eV and Å.

For $w\propto e^{ikx+\lambda y}$, equilibrium requires
$$C_{yy}\lambda^2+2ikC_{xy}\lambda-C_{xx}k^2=0 .$$
Its roots satisfy
$$C_{yy}\lambda+ikC_{xy}=\pm K|k|,\qquad K=\sqrt{C_{xx}C_{yy}-C_{xy}^2}.$$
The left side, multiplied by $w$, is the shear traction. Decay away from the plane selects the minus sign above and the plus sign below, so continuous traction gives $-K|k|w_+=K|k|w_-$. Hence $w_+=-w_-=\delta_k/2$ and the traction is $-K|k|\delta_k/2$. The stored energy is half the product of slip and opposing traction:
$$E_{\rm el}=\frac K4\int\frac{dk}{2\pi}\,|k|\,|\delta_k|^2 .$$
For a line along $[110]$ in a cubic crystal, the stiffness tensor is diagonal on the normal directions $[001]$ and $[1\bar10]$, with entries $C_{44}$ and $C'=(C_{11}-C_{12})/2$. Rotation preserves its determinant, so $K=\sqrt{C_{44}C'}$.

The misfit energy per area is $\gamma(\delta)=\gamma_m\sin^2(\pi\delta/b)$. The semidiscrete energy is
$$E=E_{\rm el}+a\sum_m\gamma(\delta(ma))-\tau\int\delta\,dx .$$

This is incomplete until the slip between rows is specified. Suppose any profile were allowed, and consider the cost of changing the slip at one point by $c$ using waves with $k_0<|k|<Q$. Minimizing $E_{\rm el}$ at fixed $c$ gives $f_k=\mu/|k|$. Then $c=(\mu/\pi)\ln(Q/k_0)$, and the cost is
$$\frac K4\,\frac{\mu^2}{\pi}\ln\frac Q{k_0}=\frac{\pi Kc^2}{4\ln(Q/k_0)}\to0\quad(Q\to\infty).$$
The elastic coupling to a smooth slip already present is proportional to $\mu=\pi c/\ln(Q/k_0)$, so it vanishes too. Narrow spikes at the rows could thus remove the misfit at vanishing cost. The interpolation rule is therefore part of the physical model. Here the slip contains only waves with $|k|<\pi/a$.

## Discretization

Use $N$ rows, $N$ odd, in a cell of length $L=Na$, and write
$$\delta(x)=b\left(\tfrac12-\tfrac xL\right)+u(x),\qquad u(x+L)=u(x).$$
The cell repeats a dislocation of the same sign. The linear part has a fixed uniform gradient; its constant energy is dropped, and it does not couple to the waves in $u$. With $\hat u_k=N^{-1}\sum_m u_me^{-ikx_m}$, the elastic energy is
$$\frac{LK}{4}\sum_k|k||\hat u_k|^2=\frac{aK}{4N}\sum_{m,n}u_mu_n\sum_k|k|e^{ik(x_m-x_n)} .$$
Setting this equal to $\frac12\sum A_{mn}u_mu_n$ gives
$$A_{mn}=\frac{aK}{2N}\sum_k|k|e^{ik(x_m-x_n)} .$$
The gradient and Hessian follow by differentiation:
$$g_m=\sum_nA_{mn}u_n+a\gamma'(\delta_m)-a\tau,\qquad H_{mn}=A_{mn}+a\gamma''(\delta_m)\,\delta^{\rm Kr}_{mn},$$
where $\delta^{\rm Kr}_{mn}$ is the Kronecker symbol.

## The continuum core and a first estimate

With the misfit integrated and $\tau=0$, equilibrium reads $(K/2)|k|\delta+\gamma'(\delta)=0$, where $|k|$ acts in Fourier space. Try
$$\delta=\frac b2-\frac b\pi\theta,\qquad \theta=\arctan\frac x\zeta .$$
Since $\zeta/(x^2+\zeta^2)$ has transform $\pi e^{-|k|\zeta}$, we have $ik\delta_k=-be^{-|k|\zeta}$. Thus $|k|\delta_k=ib\,{\rm sgn}(k)e^{-|k|\zeta}$, whose inverse transform is $-(b/\pi)x/(x^2+\zeta^2)$. The misfit stress is
$$\gamma'=\frac{\pi\gamma_m}{b}\sin(\pi-2\theta)=\frac{2\pi\gamma_m}{b}\frac{x\zeta}{x^2+\zeta^2}.$$
The two terms cancel if $Kb/(2\pi)=2\pi\gamma_m\zeta/b$, or
$$\zeta=\frac{Kb^2}{4\pi^2\gamma_m}.$$

In the periodic cell put $p=\pi x/L$, $s=\pi\zeta/L$ and $\tan\theta=\tan p/\tanh s$. Summing the elastic stress over images, with $\sum_n(x-nL+i\zeta)^{-1}=(\pi/L)\cot(p+is)$, replaces $x/(x^2+\zeta^2)$ by $(\pi/L)\sin2p/(\cosh2s-\cos2p)$. The misfit factor becomes $\sin2\theta=\sinh2s\,\sin2p/(\cosh2s-\cos2p)$. The profile therefore still solves the problem, now with $\sinh(2\pi\zeta/L)=Kb^2/(2\pi\gamma_mL)$. On a mesh of spacing $a/9$, its largest force residual was $6.5\times10^{-7}$ of the largest misfit force.

Now hold the isolated continuum core rigid, centre it at $X$, and restore the row sum. Because $\sin^2(\pi\delta/b)=\cos^2\theta$, Poisson summation gives
$$W(X)=a\sum_m\frac{\gamma_m\zeta^2}{(ma-X)^2+\zeta^2}
=\pi\zeta\gamma_m\left[1+2\sum_{n\ge1}e^{-2\pi n\zeta/a}\cos\frac{2\pi nX}{a}\right].$$
The first term is the integral and does not depend on $X$. The others exist because the rows are discrete. The minimum lies midway between rows. Moving the core by $dX$ changes the load energy by $-\tau b\,dX$, so equilibrium requires $\tau b=W'(X)$. Keeping $n=1$, the largest slope is $(4\pi^2\zeta\gamma_m/a)e^{-2\pi\zeta/a}$. Substituting $\zeta$ in the prefactor gives
$$\tau_{\rm rigid}\simeq\frac{Kb}{a}e^{-2\pi\zeta/a}.$$

The example takes $b=4.00$ Å, $a=\sqrt3b/2=3.464$ Å, $C_{44}=0.37$ and $C'=0.20$ eV/Å³, and $\gamma_m=0.070$ eV/Å². Then $K=\sqrt{0.37\times0.20}=0.272$ eV/Å³ and
$$\zeta=\frac{0.272\times16}{4\pi^2\times0.070}=1.575\ \text{Å},\qquad \frac\zeta a=0.455 .$$
The estimate is $0.314\,e^{-2.86}=0.0180$ eV/Å³, and the full sum gives 0.0183 eV/Å³. These values differ little from each other, but the minimized result is less than half as large. Two approximations separate them from it: the core cannot adjust, and its continuum profile is not band-limited. At $k=\pi/a$ the factor $e^{-k\zeta}$ is still 0.24. The band limit is the larger effect. If the band-limited profile that minimizes the integrated energy is held rigid and moved through the row sum, the largest slope gives 0.0074 eV/Å³, already below the minimized value, so letting this core adjust raises the stress by about 10%. The split depends on which shape is frozen: the row-sum minimum gives 0.017 eV/Å³ and the saddle 0.0034 eV/Å³.

## Minimization under increasing stress

At each stress the search starts from the previous minimum. If $H$ has eigenvectors $v_j$ and eigenvalues $\lambda_j$, the step is
$$\Delta u=-\sum_jv_j\frac{v_j\cdot g}{\max(|\lambda_j|,\lambda_0)},\qquad \lambda_0=10^{-6}\ \text{eV/Å}^3 .$$
Every coefficient opposes the gradient, so this is a descent direction even where $H$ has negative eigenvalues. No row moves by more than $0.05b$ per step, and the step is halved while the energy rises. The search stops when every force is below $10^{-11}$ eV/Å². The core counts as escaped once the row ahead of it has slipped beyond $b/2$, its value at the zero-stress saddle by symmetry. After an escape, the search returns to the last minimum and halves the stress increment.

With 81 rows and an initial increment of 0.003 eV/Å³, the minima are:

| $\tau$ (eV/Å³) | slip of row ahead$/b$ | $\lambda_{\min}$ (eV/Å³) |
|---:|---:|---:|
| 0 | 0.224 | 0.146 |
| 0.003 | 0.249 | 0.133 |
| 0.006 | 0.283 | 0.093 |

Halving the increment down to $10^{-9}$ eV/Å³ gives $\tau_P=0.008219$ eV/Å³.

The softening has a definite law. At $\tau_P$ a normalized vector $v$ satisfies $Hv=0$. Let $s$ be the displacement along $v$, with the other coordinates relaxed, and let $\eta=\tau_P-\tau$. Relative to the load at $\tau_P$, the energy gains $\eta a\sum_mu_m$. To leading order the force balance is
$$\alpha\eta-\beta s^2=0,\qquad \alpha=a\sum_mv_m .$$
Choose the sign of $v$ so that $\alpha>0$, and assume $\beta>0$, so that equilibria exist below $\tau_P$. They lie at $s=\pm\sqrt{\alpha\eta/\beta}$. The curvature is $-2\beta s$, so the negative root is the minimum, with
$$\lambda_{\min}\simeq2\sqrt{\alpha\beta\eta}.$$
The positive root is the saddle. The two merge at $\eta=0$, and above $\tau_P$ this pair of equilibria is gone. At distances $4\times10^{-4}\tau_P$ and $10^{-4}\tau_P$ below the limit, the computed eigenvalue ratio is 2.002; the law predicts 2.

## A second route to the limit

The downhill search cannot follow the saddle. Instead, prescribe the slip of the row ahead, $u_c$, and treat $\tau$ as unknown. Newton's equations become
$$\begin{pmatrix}H&-a\mathbf1\\e_c^T&0\end{pmatrix}\begin{pmatrix}\Delta u\\\Delta\tau\end{pmatrix}=\begin{pmatrix}-g\\u_c^{\rm target}-u_c\end{pmatrix}.$$
This matrix remains regular at the limit. With zero on the right, multiplying the first line by $v^T$ gives $a\Delta\tau\sum_mv_m=0$, so $\Delta\tau=0$. Then $\Delta u$ is proportional to $v$, and $e_c^T\Delta u=0$ makes it vanish if $v_c\ne0$.

The largest stress on this path is also 0.008219 eV/Å³. The saddle lies $W_P=0.0365$ eV/Å above the zero-stress minimum. A sinusoidal barrier of this height would have maximum slope $\pi W_P/a$, and hence
$$\tau=\frac{\pi W_P}{ab}=\frac{\pi\times0.0365}{3.464\times4.00}=0.0083\ \text{eV/Å}^3,$$
within 1% of the computed limit.

## Why the integral removes pinning

Replace the row sum by $\int_0^L\gamma(\delta)\,dx$ and translate any allowed profile by $X$:
$$u_X(x)=u(x-X)+\frac{bX}{L}.$$
Each wave acquires only a phase, and the added constant belongs to $k=0$, so $u_X$ is still allowed. The elastic energy depends on $|\hat u_k|$ with $k\neq0$ and is unchanged. Since $\gamma$ has period $b$, $\gamma(\delta(x))$ has period $L$, and its integral over the cell is unchanged too. The slip integral increases by $bX$. Therefore
$$\frac{dE}{dX}=-\tau b .$$
At an equilibrium this derivative must vanish, so none exists for $\tau\ne0$. At $\tau=0$ the core can rest at any position. The result does not depend on the sinusoidal form of $\gamma$, only on its period. The row sum is invariant under shifts by $a$, but not under arbitrary shifts, and this lets it hold the core.

The integral can be approached by sampling at spacing $a/q$ with the same 81 unknowns. For $f(x)=\gamma(\delta(x))$,
$$\frac aq\sum_jf(x_j)=L\sum_{p=-\infty}^{\infty}\hat f_{pG_q},\qquad G_q=\frac{2\pi q}{a}.$$
The terms with $p\ne0$ are the sampling error. To bound them, expand
$$e^{2\pi i\delta/b}=-e^{-2\pi ix/L}\sum_n\frac{(2\pi iu/b)^n}{n!}.$$
The highest wavenumber in $u$ is $\pi/a-\pi/L$, so reaching $G_q$ takes at least $2q$ factors of $u$. With $U=\sum_k|\hat u_k|$, a component at $G_q$ is bounded in magnitude by
$$\sum_{n\ge2q}\frac{(2\pi U/b)^n}{n!}.$$
For a given profile this tail eventually falls faster than any exponential in $q$. The bound guarantees rapid convergence at large $q$, but it is too loose to predict the pinning at $q=2$ or $q=4$.

The pinning stresses for $q=1$ and $q=2$ are $8.22\times10^{-3}$ and $1.18\times10^{-5}$ eV/Å³. The force tolerance divided by $a$ guarantees the stress only to about $3\times10^{-12}$ eV/Å³. The smaller values printed for $q=4$, 8 and 16 therefore show that any remaining pinning is tiny, not that it is exactly zero at finite $q$. In a direct test, a stress of $8.22\times10^{-5}$ eV/Å³, 1% of $\tau_P$, left the row-sum core pinned and moved the $q=16$ core past the escape point.

## Pinning made by the interpolation

Now join the row values by straight segments. Each row contributes a triangular function with transform $a\,{\rm sinc}^2(ka/2)$, where ${\rm sinc}\,z=\sin z/z$. A row wave of wavenumber $k$ then also contains $k+G$, with $G$ any multiple of $2\pi/a$. The elastic factor $|k|$ becomes
$$\sum_G|k+G|\,{\rm sinc}^4\frac{(k+G)a}{2}.$$
A shift by a fraction of $a$ moves the corners off the rows, and the shifted profile is generally no longer allowed. The proof above then fails, although the misfit is integrated.

With all material parameters held fixed, this model gives 0.0181 eV/Å³, or 2.90 GPa, with the row sum and 0.0033 eV/Å³ with the integral. The remaining fraction is 0.18. Accurate quadrature alone is therefore not enough to test for zero Peierls stress; the profile space must also admit translations, at least to the accuracy sought.

## How many digits the result deserves

Reducing the cell from 81 to 41 rows changes $\tau_P$ from 0.00822 to 0.00824 eV/Å³, about 0.3%. Cells of 161 and 241 rows give 0.00821 eV/Å³, and with 161 rows the $q=2$ value becomes $1.17\times10^{-5}$ eV/Å³, so the third digit belongs to the 81-row cell. The uncertainty of the model is far larger. Changing to straight segments multiplies the row-sum result by 2.2. This is not an upper limit: keeping smooth waves but raising the cutoff from $\pi/a$ to $2\pi/a$, $3\pi/a$ and $5\pi/a$ multiplies it by 1.8, 2.2 and 2.6.

The misfit energy also matters. In the rigid estimate $\zeta\propto1/\gamma_m$, so at fixed $K$, $b$ and $a$
$$\frac{d\ln\tau_{\rm rigid}}{d\ln\gamma_m}=\frac{2\pi\zeta}{a}=2.86$$
at the chosen parameters. Raising $\gamma_m$ from 0.05 to 0.10 eV/Å² raises the minimized stress from 0.0024 to 0.0216 eV/Å³, a factor of 8.9. The leading rigid formula predicts $e^{4.0-2.0}=7.4$. In the wide-core limit $\zeta\gg a$ the rigid estimate vanishes exponentially, although the crystal is still discrete.

Shape matters even at fixed $\gamma_m$. Adding $r\gamma_m\sin^2(2\pi\delta/b)$ leaves the energy at $\delta=b/2$ unchanged. It gives 0.0133 eV/Å³ for $r=-0.1$ and 0.0032 eV/Å³ for $r=+0.1$. One significant figure is thus generous for a material prediction, while more digits are useful for comparing algorithms on the same energy.

## Relation to gallium arsenide

The parameters are rough typical values for an undissociated screw dislocation on the widely spaced (shuffle) planes of GaAs. The model gives 1.3 GPa at zero temperature, which is not a yield stress. Nor is it a prediction for that core: the slip is scalar and confined to one plane, the misfit height and shape are assumed, the half-width is below half a row spacing, and the interpolation rule alone changes the value by more than a factor of 2. On the closely spaced (glide) planes the line can split into two partials, each with screw part $b/2$, and with opposite edge parts $b/(2\sqrt3)$. With a rough Poisson ratio $\nu=0.3$ and fault energy $\gamma_f=0.003$ eV/Å², and isotropic elasticity for the edge part, balancing repulsion against the fault gives
$$d=\frac{K}{2\pi\gamma_f}\left[\frac{b^2}{4}-\frac{b^2}{12(1-\nu)}\right]=30\ \text{Å}.$$
This is 8.7 row spacings, so a dissociated line is a different core. It needs its own misfit energy, and the value of 1.3 GPa cannot be transferred to it.

Temperature removes the sharp threshold even for the core treated here. A long line can advance by forming a pair of kinks. For line tension $\Gamma$ and an assumed sinusoidal barrier $W=W_P\sin^2(\pi y/a)$, completing the square gives
$$\int\left(\frac\Gamma2y'^2+W\right)ds\ge\int_0^a\sqrt{2\Gamma W}\,dy=\frac{2a}{\pi}\sqrt{2\Gamma W_P}.$$
Equality holds for $y'=\sqrt{2W/\Gamma}$, whose solution is $y=(2a/\pi)\arctan e^{s/\ell}$ with $\ell=(a/\pi)\sqrt{\Gamma/(2W_P)}$. The rough estimate $\Gamma=Kb^2/2=2.18$ eV/Å gives 0.88 eV per kink and $\ell=6.0$ Å. The true line tension depends logarithmically on the length over which the line bends, which this estimate ignores; halving $\Gamma$ would lower the kink energy to 0.62 eV. Since $\ell$ is only $1.5b$, atomic structure along the line may change this energy appreciably.

With $\Gamma=Kb^2/2$, one kink costs $34kT$ at 300 K, and a well-separated pair about $68kT$. At 1000 K the pair costs about $20kT$ if its energy is unchanged. Thermally activated motion can then occur at stresses below 1.3 GPa, at a rate that depends on temperature, stress and line length. For unlimited waiting time the lattice-friction threshold of a long line tends to zero; impurities, other dislocations and pinning points, absent from this model, can still hold it. The computed $\tau_P$ is the stress at which this model core moves without thermal help; the numerical output lists the values behind it.

## Calculated quantities

```
Burgers vector b = 4.00 A, row spacing a = 3.464 A
C44 = 0.37, C' = 0.20, K = 0.2720 eV/A^3
misfit maximum = 0.070 eV/A^2, rows in cell = 81
core half-width zeta = 1.575 A, zeta/a = 0.455
continuum force residual, relative = 6.5e-07
largest misfit restoring stress = 0.0550 eV/A^3
rigid-core Peierls stress, full sum = 0.01835 eV/A^3
rigid-core, leading exponential = 0.01805 eV/A^3
loading: stress, middle-row slip/b, lowest eigenvalue
  0.0000 eV/A^3  0.2241  0.14584 eV/A^3
  0.0030 eV/A^3  0.2493  0.13307 eV/A^3
  0.0060 eV/A^3  0.2831  0.09261 eV/A^3
Peierls stress, loading = 0.008219 eV/A^3 = 1.317 GPa
Peierls stress, held row = 0.008219 eV/A^3
eigenvalue ratio at 4:1 stress distance = 2.002
Peierls barrier = 0.03647 eV/A
pinning stress with q misfit samples per row spacing:
  q =  1: 8.22e-03 eV/A^3
  q =  2: 1.18e-05 eV/A^3
  q =  4: 3.16e-13 eV/A^3
  q =  8: 1.96e-15 eV/A^3
  q = 16: 1.98e-15 eV/A^3
energy spread on path, q = 16: 4.4e-16 eV/A
test stress that moves the integral model = 8.22e-05 eV/A^3
piecewise-linear, row sum = 0.01807 eV/A^3 = 2.896 GPa
piecewise-linear, integral = 0.003335 eV/A^3
piecewise-linear, fraction left = 0.1845
Peierls stress with 41 rows = 0.008241 eV/A^3
Peierls stress, misfit maximum 0.05 eV/A^2 = 0.00243 eV/A^3
Peierls stress, misfit maximum 0.10 eV/A^2 = 0.02158 eV/A^3
Peierls stress, second harmonic -0.1 = 0.01334 eV/A^3
Peierls stress, second harmonic +0.1 = 0.00319 eV/A^3
line tension estimate = 2.176 eV/A
single-kink energy = 0.879 eV, kink length = 6.02 A
kT at 300 K = 0.02585 eV, kink energy/kT = 34.0
Poisson ratio = 0.3, fault energy = 0.003 eV/A^2
glide-set partial separation = 30.2 A = 8.7 rows
```
